# Geometric-mean conductivity of a two-dimensional metal–insulator film with exchange–turn symmetry: test program

```python
"""
Result under test: a large two-dimensional film with a homogeneous, ergodic
metal/insulator pattern that is statistically unchanged by phase exchange plus
a 90-degree turn has
    sigma_eff = sqrt(sigma_m * sigma_i).
For a finite square the mean of ln G equals ln sqrt(sigma_m*sigma_i), because
    G_x[sigma] * G_y[s^2/sigma] = s^2     for every positive sigma(x, y).

sigma_m, sigma_i : conductivities of metal and insulator (S/cm)
s                : their geometric mean (S/cm)
G                : conductance of a square per unit thickness (S/cm)
G_x, G_y         : G with electrodes at left/right or at top/bottom
Networks: one bond is one domain, except where neighbouring bonds are correlated. Finite elements: bilinear square elements,
whose stiffness matrix equals a network of side and diagonal links.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.ndimage import gaussian_filter
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve


def solve_links(start, end, g, fixed):
    """Kirchhoff solution; fixed holds electrode potentials, nan elsewhere.
    Returns the power in each link for a unit applied voltage."""
    n = fixed.size
    rows = np.concatenate([start, end, start, end])
    cols = np.concatenate([start, end, end, start])
    vals = np.concatenate([g, g, -g, -g])
    lap = coo_matrix((vals, (rows, cols)), shape=(n, n)).tocsr()
    free = np.flatnonzero(np.isnan(fixed))
    phi = np.nan_to_num(fixed, nan=0.0)
    rhs = -(lap @ phi)[free]
    matrix = lap[free][:, free].tocsc()
    phi[free] = spsolve(matrix, rhs, permc_spec="MMD_AT_PLUS_A")
    return g * (phi[start] - phi[end]) ** 2


def network_power(h, v, w=None):
    """h: (layers,N,N) bonds along the current, v: (layers,N-1,N-1) across,
    w: (layers-1,N,N-1) between layers."""
    layers, n, _ = h.shape
    if w is None:
        w = np.zeros((layers - 1, n, n - 1))
    idx = np.arange(layers * n * (n + 1)).reshape(layers, n, n + 1)
    fixed = np.full(idx.shape, np.nan)
    fixed[:, :, 0], fixed[:, :, -1] = 1.0, 0.0
    start = np.concatenate([idx[:, :, :-1].ravel(),
                            idx[:, :-1, 1:-1].ravel(),
                            idx[:-1, :, 1:-1].ravel()])
    end = np.concatenate([idx[:, :, 1:].ravel(),
                          idx[:, 1:, 1:-1].ravel(),
                          idx[1:, :, 1:-1].ravel()])
    g = np.concatenate([h.ravel(), v.ravel(), w.ravel()])
    return solve_links(start, end, g, fixed.ravel()), g


def fem_conductance(sigma):
    """Square sample, electrodes at left and right, sigma given per element."""
    n = sigma.shape[0]
    idx = np.arange((n + 1) ** 2).reshape(n + 1, n + 1)
    a, b = idx[:-1, :-1].ravel(), idx[:-1, 1:].ravel()
    c, d = idx[1:, 1:].ravel(), idx[1:, :-1].ravel()
    q = sigma.ravel()
    fixed = np.full(idx.shape, np.nan)
    fixed[:, 0], fixed[:, -1] = 1.0, 0.0
    start = np.concatenate([a, b, c, d, a, b])
    end = np.concatenate([b, c, d, a, c, d])
    g = np.concatenate([q / 6, q / 6, q / 6, q / 6, q / 3, q / 3])
    return solve_links(start, end, g, fixed.ravel()).sum()


# ---- rough inputs, in the regime of a vanadium dioxide film ----
sigma_m, sigma_i = 2000.0, 2.0        # S/cm
thickness_nm, domain_nm = 50.0, 200.0
temperature = 340.0                   # K
voltage = 0.1                         # V
n_device = 48
s = np.sqrt(sigma_m * sigma_i)


def phases(metal):
    return np.where(metal, sigma_m, sigma_i)


def mean_error(x):
    return x.mean(), x.std(ddof=1) / np.sqrt(len(x))


# ---- continuum duality for a smooth, asymmetric conductivity ----
n_smooth = 128
x = (np.arange(n_smooth) + 0.5) / n_smooth
X, Y = np.meshgrid(x, x)
smooth = np.exp(np.sin(5 * X + 1) * np.cos(4 * Y) + X * Y)
s2_test = 3.0
smooth_product = (fem_conductance(smooth)
                  * fem_conductance((s2_test / smooth).T) / s2_test)
assert abs(smooth_product - 1) < 1e-3   # second-order mesh error

# ---- stripes: equal areas, but no quarter-turn symmetry ----
stripes = phases(np.tile(np.arange(16) % 2 == 0, (16, 1)))
g_series, g_parallel = fem_conductance(stripes), fem_conductance(stripes.T)
assert abs(g_series * (1 / sigma_m + 1 / sigma_i) / 2 - 1) < 1e-8
assert abs(g_parallel / ((sigma_m + sigma_i) / 2) - 1) < 1e-8
assert abs(g_series * g_parallel / s**2 - 1) < 1e-8

# ---- islands: equal areas and quarter-turn symmetry, no phase symmetry ----
island = np.zeros((20, 20), dtype=bool)
island[3:17, 3:17] = True
tab = np.zeros_like(island)
tab[2, 6] = True
for turns in range(4):
    island |= np.rot90(tab, turns)
assert island.mean() == 0.5 and np.array_equal(island, np.rot90(island))
island_runs = []
for refine in (2, 4, 8):
    fine = np.kron(island, np.ones((refine, refine))) > 0.5
    island_runs.append((fem_conductance(phases(fine)),
                        fem_conductance(phases(~fine))))
island_runs = np.array(island_runs)
island_product = island_runs.prod(axis=1) / s**2
assert np.all(np.diff(island_product) < 0) and island_product[-1] > 1
assert island_product[-1] < 1.03        # corner singularities slow convergence
assert island_runs[-1, 0] < s / 2 and island_runs[-1, 1] > 2 * s
island_shift = 100 * np.abs(island_runs[-1] / island_runs[-2] - 1)

# ---- duality of one random network, total and bond by bond ----
rng = np.random.default_rng(7)
n = 20
h = phases(rng.random((1, n, n)) < 0.5)
v = phases(rng.random((1, n - 1, n - 1)) < 0.5)
power, _ = network_power(h, v)
dual_power, _ = network_power(s**2 / h.transpose(0, 2, 1),
                              s**2 / v.transpose(0, 2, 1))
network_product = power.sum() * dual_power.sum() / s**2
assert abs(network_product - 1) < 1e-8
back = np.concatenate([dual_power[:n * n].reshape(n, n).T.ravel(),
                       dual_power[n * n:].reshape(n - 1, n - 1).T.ravel()])
assert np.allclose(power / power.sum(), back / back.sum(), atol=1e-9)


# ---- ensembles of independent domains ----
def ensemble(n, count, fraction, seed):
    gen = np.random.default_rng(seed)
    log_g, share = np.empty(count), np.empty(count)
    for k in range(count):
        h = phases(gen.random((1, n, n)) < fraction)
        v = phases(gen.random((1, n - 1, n - 1)) < fraction)
        power, g = network_power(h, v)
        log_g[k] = np.log(power.sum() / s)
        share[k] = power[g == sigma_i].sum() / power.sum()
    return log_g, share


runs = {}
for n, count in ((12, 300), (24, 300), (48, 240), (96, 40)):
    runs[n] = ensemble(n, count, 0.5, 100 + n)
    mean, err = mean_error(runs[n][0])
    assert abs(mean) < 4 * err
    mean, err = mean_error(runs[n][1])
    assert abs(mean - 0.5) < 4 * err
spread = {n: r[0].std(ddof=1) for n, r in runs.items()}
assert spread[96] < 0.7 * spread[12]

log_mean, log_err = mean_error(runs[n_device][0])
share_mean, share_err = mean_error(runs[n_device][1])

# mean square field in the insulator, relative to the applied field
# (from power share and conductance, with the insulator on half the area)
field_formula = (sigma_m / sigma_i) ** 0.25
field_sq = 2 * runs[96][1] * s * np.exp(runs[96][0]) / sigma_i
field_network = np.sqrt(field_sq.mean())
assert abs(field_network / field_formula - 1) < 0.15  # finite size, 40 samples

# ---- spatially correlated domains of irregular shape ----
gen = np.random.default_rng(21)
corr = np.empty(150)
for k in range(corr.size):
    noise = gen.standard_normal((2 * n_device, 2 * n_device))
    metal = gaussian_filter(noise, 3.0, mode="wrap") > 0
    h = phases(metal[1::2, 1::2])[None]
    v = phases(metal[2::2, 2::2])[None]
    corr[k] = np.log(network_power(h, v)[0].sum() / s)
corr_mean, corr_err = mean_error(corr)
assert abs(corr_mean) < 4 * corr_err

# ---- neglected: area fraction slightly off one half ----
fraction_off = 0.52
off, _ = ensemble(n_device, 120, fraction_off, 100 + n_device)
off_mean, off_err = mean_error(off - runs[n_device][0][:120])
assert off_mean > 4 * off_err

# ---- neglected: second layer; all bonds independent, also between layers ----
gen = np.random.default_rng(33)
n = 24
bilayer = np.empty(100)
for k in range(bilayer.size):
    h = phases(gen.random((2, n, n)) < 0.5)
    v = phases(gen.random((2, n - 1, n - 1)) < 0.5)
    w = phases(gen.random((1, n, n - 1)) < 0.5)
    bilayer[k] = np.log(network_power(h, v, w)[0].sum() / 2 / s)
bi_mean, bi_err = mean_error(bilayer)
assert bi_mean > 4 * bi_err

# ---- neglected: wall barriers, field-assisted conduction, heating ----
# Rough estimates. Walls: full depletion of fixed donors, two walls in series
# per insulating domain. Field: one rms value. Heating: uniform, substrate only.
kT = const.k * temperature / const.e            # eV
eps_r, mobility, bending = 30.0, 0.5, 0.1       # -, cm2/Vs, eV (rough)
eps = eps_r * const.epsilon_0
density = sigma_i / (const.e * mobility)        # cm^-3
depletion = np.sqrt(2 * eps * bending / (const.e * density * 1e6))
extra = depletion * quad(lambda u: np.exp(bending * u * u / kT) - 1, 0, 1)[0]
wall_factor = 1 / np.sqrt(1 + 2 * extra * 1e9 / domain_nm)

length = n_device * domain_nm * 1e-9            # m
field = voltage / length                        # V/m
field_ins = field * field_formula
lowering = np.sqrt(const.e * field_ins / (np.pi * eps))   # eV
pf_factor = np.exp(lowering / kT / 2)           # square root of sigma_i factor

kappa, width_K = 30.0, 5.0                      # W/(m K), K (rough)
flux = s * 100 * field**2 * thickness_nm * 1e-9
inv_r = 8 * quad(lambda t: length / 2 / np.cos(t), 0, np.pi / 4)[0]
heating = flux * inv_r / (2 * np.pi * kappa)    # centre of a uniform square heater
frac_shift = heating / width_K
heat_factor = np.exp(off_mean * frac_shift / (fraction_off - 0.5))

sheet_ohm = 1 / (s * 100 * thickness_nm * 1e-9)
au_sigma = const.e**2 / (const.hbar * const.physical_constants["Bohr radius"][0])

print(f"Metal conductivity (rough input): {sigma_m:.0f} S/cm")
print(f"Insulator conductivity (rough input): {sigma_i:.0f} S/cm")
print(f"Film thickness, domain size: {thickness_nm:.0f}, {domain_nm:.0f} nm")
print(f"Device side: {length*1e9:.0f} nm; temperature: {temperature:.0f} K")
print(f"Geometric mean = sigma_eff: {s:.2f} S/cm")
print(f"sigma_eff in atomic units: {s*100/au_sigma:.3e}")
print(f"Sheet resistance: {sheet_ohm:.0f} ohm per square")
print(f"Smooth film, G_x*G_y(dual)/s^2: {smooth_product:.6f}")
print(f"Random network, G*G(dual)/s^2: {network_product:.10f}")
for n, (lg, sh) in runs.items():
    m, e = mean_error(lg)
    print(f"N={n}, {len(lg)} samples: mean ln(G/s) {m:.3f} +- {e:.3f},"
          f" spread {spread[n]:.3f}")
print(f"Typical G from network, N=48: {s*np.exp(log_mean):.1f} S/cm")
print(f"One-spread factor in G, N=48: {np.exp(spread[n_device]):.2f}")
print(f"Correlated domains, mean ln(G/s): {corr_mean:.3f} +- {corr_err:.3f}")
print(f"Insulator power share, N=48: {share_mean:.3f} +- {share_err:.3f}")
print(f"Insulator rms field / applied, formula: {field_formula:.3f}")
print(f"Insulator rms field / applied, from power, N=96: {field_network:.3f}")
print(f"Stripes in series: {g_series:.3f} S/cm")
print(f"Stripes in parallel: {g_parallel:.1f} S/cm")
print(f"Metal island, half area: {island_runs[-1,0]:.2f} S/cm")
print(f"Insulator island, half area: {island_runs[-1,1]:.1f} S/cm")
print(f"Last mesh shifts, islands: {island_shift[0]:.2f}, {island_shift[1]:.2f} %")
print("Island product/s^2, mesh 40,80,160: "
      + ", ".join(f"{p:.4f}" for p in island_product))
print(f"Bond network, metal fraction {fraction_off:.2f}: G factor {np.exp(off_mean):.2f},"
      f" ln error {off_err:.3f}")
print(f"Two-layer bond network: G factor {np.exp(bi_mean):.2f}, ln error {bi_err:.3f}")
print(f"Rough inputs: eps_r {eps_r:.0f}, mobility {mobility:.1f} cm2/Vs,"
      f" bending {bending:.1f} eV")
print(f"Insulator carrier density: {density:.2e} cm^-3")
print(f"Depletion width: {depletion*1e9:.2f} nm")
print(f"Wall barrier as extra insulator, full depletion: {extra*1e9:.1f} nm per wall")
print(f"Wall barriers, sigma_eff factor: {wall_factor:.3f}")
print(f"Read voltage: {voltage:.1f} V; applied field: {field*1e-8:.2e} MV/cm")
print(f"Insulator rms field: {field_ins*1e-8:.2e} MV/cm")
print(f"Poole-Frenkel lowering: {lowering:.4f} eV; kT: {kT:.4f} eV")
print(f"Poole-Frenkel at rms field, sigma_eff factor: {pf_factor:.3f}")
print(f"Rough inputs: substrate {kappa:.0f} W/(m K), transition {width_K:.0f} K")
print(f"Joule heating at centre, uniform heat: {heating:.4f} K")
print(f"Metal-fraction shift by heating: {frac_shift:.5f}")
print(f"Heating, sigma_eff factor from bond network: {heat_factor:.3f}")
print("all tests passed")
```

Running it gives:

```
Metal conductivity (rough input): 2000 S/cm
Insulator conductivity (rough input): 2 S/cm
Film thickness, domain size: 50, 200 nm
Device side: 9600 nm; temperature: 340 K
Geometric mean = sigma_eff: 63.25 S/cm
sigma_eff in atomic units: 1.375e-03
Sheet resistance: 3162 ohm per square
Smooth film, G_x*G_y(dual)/s^2: 1.000022
Random network, G*G(dual)/s^2: 1.0000000000
N=12, 300 samples: mean ln(G/s) 0.002 +- 0.071, spread 1.226
N=24, 300 samples: mean ln(G/s) -0.028 +- 0.039, spread 0.675
N=48, 240 samples: mean ln(G/s) 0.022 +- 0.022, spread 0.336
N=96, 40 samples: mean ln(G/s) 0.025 +- 0.030, spread 0.191
Typical G from network, N=48: 64.7 S/cm
One-spread factor in G, N=48: 1.40
Correlated domains, mean ln(G/s): 0.056 +- 0.102
Insulator power share, N=48: 0.492 +- 0.013
Insulator rms field / applied, formula: 5.623
Insulator rms field / applied, from power, N=96: 5.547
Stripes in series: 3.996 S/cm
Stripes in parallel: 1001.0 S/cm
Metal island, half area: 6.48 S/cm
Insulator island, half area: 618.0 S/cm
Last mesh shifts, islands: 0.13, 0.14 %
Island product/s^2, mesh 40,80,160: 1.0115, 1.0046, 1.0018
Bond network, metal fraction 0.52: G factor 1.53, ln error 0.018
Two-layer bond network: G factor 5.22, ln error 0.016
Rough inputs: eps_r 30, mobility 0.5 cm2/Vs, bending 0.1 eV
Insulator carrier density: 2.50e+19 cm^-3
Depletion width: 3.64 nm
Wall barrier as extra insulator, full depletion: 16.4 nm per wall
Wall barriers, sigma_eff factor: 0.927
Read voltage: 0.1 V; applied field: 1.04e-04 MV/cm
Insulator rms field: 5.86e-04 MV/cm
Poole-Frenkel lowering: 0.0034 eV; kT: 0.0293 eV
Poole-Frenkel at rms field, sigma_eff factor: 1.059
Rough inputs: substrate 30 W/(m K), transition 5 K
Joule heating at centre, uniform heat: 0.0062 K
Metal-fraction shift by heating: 0.00123
Heating, sigma_eff factor from bond network: 1.026
all tests passed
```
